# Counting isotropic Cartesian tensors and averaging six rotation-matrix elements: a numerical check

```python
"""
Isotropic Cartesian tensors in three dimensions and the rank-six average.

Result under test:
  number of isotropic tensors of rank n = T(n,0) - T(n,1), where T(n,M)
  counts products of n spin-1 states with total projection M;
  <R_i1a1 ... R_i6a6> = sum_rs f_r(i) M_rs f_s(a), where R is a uniformly
  distributed proper rotation, f_r are the 15 products of three deltas and
  210 M_rs = 16, -5, 2 when pairings r and s share 3, 1, 0 pairs.
Example: orientational averages of a hyperpolarizability beta = g/k^3
(unit e^3 angstrom^3/eV^2) of a classical charge -e in the potential
k r^2/2 + g_ijk x_i x_j x_k/6.
"""
from itertools import combinations, permutations
from math import factorial
import numpy as np
from scipy.constants import physical_constants, angstrom

DELTA = np.eye(3)
EPSILON = np.zeros((3, 3, 3))
for p in permutations(range(3)):
    EPSILON[p] = np.linalg.det(DELTA[list(p)])


def projection_count(n, m):
    return sum(factorial(n) // (factorial(k) * factorial(k + m)
               * factorial(n - 2 * k - m))
               for k in range(n + 1) if n - 2 * k - m >= 0)


def pairings(items):
    """All ways to split the items into pairs."""
    if not items:
        return [()]
    found = []
    for j in range(1, len(items)):
        rest = items[1:j] + items[j + 1:]
        found += [((items[0], items[j]),) + q for q in pairings(rest)]
    return found


def isotropic_products(n):
    """Delta products; one Levi-Civita symbol is included for odd rank."""
    slots = tuple(range(n))
    if n % 2 == 0:
        groups = pairings(slots)
    else:
        groups = [(t,) + q for t in combinations(slots, 3)
                  for q in pairings(tuple(s for s in slots if s not in t))]
    rows = []
    for group in groups:
        tensor, order = np.array(1.0), []
        for block in group:
            factor = DELTA if len(block) == 2 else EPSILON
            tensor = np.multiply.outer(tensor, factor)
            order += list(block)
        if order:
            tensor = np.transpose(tensor, [order.index(s) for s in slots])
        rows.append(tensor.reshape(-1))
    return np.array(rows)


def rotation_grid(degree):
    """Rotations and weights, exact for polynomials of this degree in R."""
    def about_z(t):
        return np.array([[np.cos(t), -np.sin(t), 0],
                         [np.sin(t), np.cos(t), 0], [0, 0, 1.0]])
    angles = 2 * np.pi * np.arange(degree + 1) / (degree + 1)
    nodes, gauss = np.polynomial.legendre.leggauss(degree // 2 + 1)
    rotations, weights = [], []
    for c, w in zip(nodes, gauss):
        s = np.sqrt(1 - c * c)
        about_y = np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]])
        for first in angles:
            for last in angles:
                rotations.append(about_z(first) @ about_y @ about_z(last))
                weights.append(w / 2 / (degree + 1) ** 2)
    return np.array(rotations), np.array(weights)


# ---- Counting: formula, averaged trace, and span of explicit products ----
counts = [projection_count(n, 0) - projection_count(n, 1) for n in range(9)]
assert counts == [1, 0, 1, 1, 3, 6, 15, 36, 91]
grid8, weight8 = rotation_grid(8)
traces = np.trace(grid8, axis1=1, axis2=2)
print("rank | T(n,0) | T(n,1) | isotropic | products | their span")
for n in range(9):
    averaged_trace = np.sum(weight8 * traces ** n)
    assert abs(averaged_trace - counts[n]) < 1e-9
    products = isotropic_products(n)
    span = int(np.linalg.matrix_rank(products)) if len(products) else 0
    assert span == counts[n]
    print(n, "|", projection_count(n, 0), "|", projection_count(n, 1),
          "|", counts[n], "|", len(products), "|", span)

# Direct definition: tensors annihilated by all infinitesimal rotations.
generators = [np.zeros((1, 1)) for _ in range(3)]
for n in range(7):
    casimir = -sum(g @ g for g in generators)
    null_dimension = int(np.sum(np.abs(np.linalg.eigvalsh(casimir)) < 1e-8))
    assert null_dimension == counts[n]
    generators = [np.kron(g, DELTA) + np.kron(np.eye(3 ** n), -EPSILON[axis])
                  for axis, g in enumerate(generators)]
print("kernel of infinitesimal rotations agrees for ranks 0 to", n)

# Rank eight: vanishing 4x4 determinants of deltas give the dependences.
pairs8 = pairings(tuple(range(8)))
position = {q: i for i, q in enumerate(pairs8)}
relations = []
for left in combinations(range(8), 4):
    if 0 not in left:
        continue
    right = [s for s in range(8) if s not in left]
    row = np.zeros(len(pairs8))
    for p in permutations(range(4)):
        q = tuple(sorted(tuple(sorted((left[i], right[p[i]])))
                         for i in range(4)))
        row[position[q]] += round(np.linalg.det(np.eye(4)[list(p)]))
    relations.append(row)
relations = np.array(relations)
assert np.max(np.abs(relations @ isotropic_products(8))) < 1e-12
relation_rank = int(np.linalg.matrix_rank(relations))
assert relation_rank == len(pairs8) - counts[8]
print("rank 8: determinant identities:", len(relations),
      "; independent:", relation_rank)

# ---- Rank-six Gram matrix and its inverse ----
pairs6 = pairings(tuple(range(6)))
basis = isotropic_products(6)
gram = np.rint(basis @ basis.T).astype(int)
shared = np.array([[len(set(r) & set(s)) for s in pairs6] for r in pairs6])
same, one, none = [(shared == c).astype(int) for c in (3, 1, 0)]
assert np.array_equal(gram, 27 * same + 9 * one + 3 * none)
assert np.array_equal(one @ one, 6 * same + one + 3 * none)
matrix210 = 16 * same - 5 * one + 2 * none
assert np.array_equal(gram @ matrix210, 210 * np.eye(15, dtype=int))
inverse = np.linalg.inv(gram)
print("pairs shared | number per row | Gram entry | 210 x inverse entry")
for c in (3, 1, 0):
    r, s = np.argwhere(shared == c)[0]
    print(c, "|", np.sum(shared[0] == c), "|", gram[r, s], "|",
          f"{210 * inverse[r, s]:.6f}")
levels = np.linalg.eigvalsh(gram)
values, multiplicities = np.unique(np.rint(levels), return_counts=True)
assert np.allclose(levels, np.rint(levels), atol=1e-9)
assert list(values) == [6, 30, 105] and list(multiplicities) == [5, 9, 1]
print("Gram eigenvalues:", [int(v) for v in values],
      "; multiplicities:", [int(m) for m in multiplicities])

# Full 729 x 729 average by quadrature over rotations.
grid6, weight6 = rotation_grid(6)
cubes = np.array([np.kron(np.kron(R, R), R).reshape(-1) for R in grid6])
average = (cubes.T * weight6) @ cubes
average = average.reshape(27, 27, 27, 27).transpose(0, 2, 1, 3)
average = average.reshape(729, 729)
deviation = np.max(np.abs(average - basis.T @ matrix210 @ basis / 210))
assert deviation < 1e-12
print(f"largest error among {average.size} averages: {deviation:.1e}")

# Weights of the two kinds of invariant in the laboratory averages.
cross = np.array([sum(a < 3 <= b for a, b in q) for q in pairs6])
tensors = basis.reshape((15,) + (3,) * 6)
for name, lab in (("ZZZ", (2,) * 6), ("XZZ", (0, 2, 2, 0, 2, 2))):
    coefficients = tensors[(slice(None),) + lab] @ matrix210
    print(f"210 <beta_{name}^2>: coefficient of b =",
          int(round(coefficients[cross == 3].sum())), "; of a =",
          int(round(coefficients[cross == 1].sum())))

# ---- Worked example: model hyperpolarizability ----
stiffness = 10.0
cubic = np.zeros((3, 3, 3))
cubic[2, 2, 2] = 30.0
for p in set(permutations((2, 0, 0))):
    cubic[p] = -10.0
beta = cubic / stiffness ** 3


def dipole(force_field):
    """Dipole/e at equilibrium; argument is e times the field, eV/angstrom."""
    x = np.zeros(3)
    for _ in range(60):
        quadratic = np.einsum('ijk,j,k->i', cubic, x, x) / 2
        x = -(force_field + quadratic) / stiffness
    return -x


step = 0.01
finite_field = np.zeros((3, 3, 3))
for j in range(3):
    for k in range(3):
        u, v = step * DELTA[j], step * DELTA[k]
        finite_field[:, j, k] = (dipole(u + v) - dipole(u - v)
                                 - dipole(v - u) + dipole(-u - v)) \
            / (4 * step ** 2)
# The remaining difference is the fourth-order response times step^2.
assert np.max(np.abs(finite_field - beta)) < 1e-5


def invariants(tensor):
    vector = np.einsum('ijj->i', tensor)
    return vector @ vector, np.sum(tensor ** 2)


def averages_by_formula(tensor):
    a, b = invariants(tensor)
    return np.array([6 * b + 9 * a, 4 * b - a]) / 105


def averages_by_quadrature(tensor):
    turned = np.einsum('nia,njb,nkc,abc->nijk', grid6, grid6, grid6,
                       tensor, optimize=True)
    return np.array([np.sum(weight6 * turned[:, 2, 2, 2] ** 2),
                     np.sum(weight6 * turned[:, 0, 2, 2] ** 2)])


raw = np.random.default_rng(4).normal(size=(3, 3, 3))
random_symmetric = sum(raw.transpose(p) for p in permutations(range(3))) / 6
for tensor in (beta, random_symmetric):
    assert np.allclose(averages_by_formula(tensor),
                       averages_by_quadrature(tensor), rtol=1e-10, atol=0)

a, b = invariants(beta)
parallel, crossed = averages_by_formula(beta)
quad_parallel, quad_crossed = averages_by_quadrature(beta)
total = np.sqrt(parallel + crossed)
bohr = physical_constants['Bohr radius'][0] / angstrom
hartree = physical_constants['Hartree energy in eV'][0]
to_atomic = hartree ** 2 / bohr ** 3
unit = "e^3 angstrom^3/eV^2"
print(f"k = {stiffness:.1f} eV/angstrom^2")
print(f"g_zzz = {cubic[2, 2, 2]:.1f}, g_zxx = {cubic[2, 0, 0]:.1f}"
      " eV/angstrom^3")
print(f"beta_zzz = {beta[2, 2, 2]:.4f}, beta_zxx = {beta[2, 0, 0]:.4f}", unit)
print(f"finite field: beta_zzz = {finite_field[2, 2, 2]:.6f},"
      f" beta_zxx = {finite_field[2, 0, 0]:.6f}", unit)
print(f"a = {a:.4e}, b = {b:.4e} ({unit})^2")
print(f"<beta_ZZZ^2> = {parallel:.5e} ({unit})^2")
print(f"  by quadrature {quad_parallel:.5e} ({unit})^2")
print(f"<beta_XZZ^2> = {crossed:.5e} ({unit})^2")
print(f"  by quadrature {quad_crossed:.5e} ({unit})^2")
print(f"ratio ZZZ/XZZ = {parallel / crossed:.4f} (no unit)")
print(f"root of summed averages = {total:.5f}", unit)
print(f"root of summed averages = {total * to_atomic:.3f} atomic units")
print("verified")
```

Printed output:

```
rank | T(n,0) | T(n,1) | isotropic | products | their span
0 | 1 | 0 | 1 | 1 | 1
1 | 1 | 1 | 0 | 0 | 0
2 | 3 | 2 | 1 | 1 | 1
3 | 7 | 6 | 1 | 1 | 1
4 | 19 | 16 | 3 | 3 | 3
5 | 51 | 45 | 6 | 10 | 6
6 | 141 | 126 | 15 | 15 | 15
7 | 393 | 357 | 36 | 105 | 36
8 | 1107 | 1016 | 91 | 105 | 91
kernel of infinitesimal rotations agrees for ranks 0 to 6
rank 8: determinant identities: 35 ; independent: 14
pairs shared | number per row | Gram entry | 210 x inverse entry
3 | 1 | 27 | 16.000000
1 | 6 | 9 | -5.000000
0 | 8 | 3 | 2.000000
Gram eigenvalues: [6, 30, 105] ; multiplicities: [5, 9, 1]
largest error among 531441 averages: 5.0e-16
210 <beta_ZZZ^2>: coefficient of b = 12 ; of a = 18
210 <beta_XZZ^2>: coefficient of b = 8 ; of a = -2
k = 10.0 eV/angstrom^2
g_zzz = 30.0, g_zxx = -10.0 eV/angstrom^3
beta_zzz = 0.0300, beta_zxx = -0.0100 e^3 angstrom^3/eV^2
finite field: beta_zzz = 0.030001, beta_zxx = -0.010000 e^3 angstrom^3/eV^2
a = 4.0000e-04, b = 1.2000e-03 (e^3 angstrom^3/eV^2)^2
<beta_ZZZ^2> = 1.02857e-04 (e^3 angstrom^3/eV^2)^2
  by quadrature 1.02857e-04 (e^3 angstrom^3/eV^2)^2
<beta_XZZ^2> = 4.19048e-05 (e^3 angstrom^3/eV^2)^2
  by quadrature 4.19048e-05 (e^3 angstrom^3/eV^2)^2
ratio ZZZ/XZZ = 2.4545 (no unit)
root of summed averages = 0.01203 e^3 angstrom^3/eV^2
root of summed averages = 60.121 atomic units
verified
```
